\section*{Auger lifetime of an exciton bound to a neutral donor}

\textbf{Lecturer.} A neutral donor that has bound an exciton holds two electrons and one hole around a donor ion. In the Auger step one electron fills the hole, and the other takes up the released energy and leaves as a hot electron. The claim to derive is that the lifetime $\tau$ against this step varies with the ionization energy $E_i$ of the neutral donor as
\begin{equation}
\tau\propto E_i^{-4}.
\label{claim}
\end{equation}
The premises are these.
\begin{enumerate}
\item The crystal has an indirect gap, with the valence maximum at the zone centre and the conduction minima elsewhere. No phonon takes part, and the Auger step is the sole decay channel, so its rate is $1/\tau$.
\item The two electrons form a spin singlet and share one isotropic envelope $\varphi(r)$, the ground state of the neutral donor. The donor attracts an electron with potential energy $-C/r$. The strength $C$ differs from donor to donor, while the effective mass $m$ does not.
\item The hole envelope is replaced by its value $F_0$ at the donor, and $F_0$ is the same for all donors compared.
\item The Auger interaction acts at first order and at a point, with a strength $U$ (energy times volume) that is the same for all donors. It contains the Bloch overlaps and the direct and exchange parts.
\item The hot electron has a plane-wave envelope in a normalization volume $\Omega$. Its energy $E_0$ and the final states at that energy are the same for all donors.
\end{enumerate}

\textbf{Student.} Where does the indirect gap enter? If the two electrons sit in opposite valleys, their wave vectors cancel, and no momentum seems to be missing.

\textbf{Lecturer.} Count all four states. The electrons start in valleys at $\mathbf k_1$ and $\mathbf k_2$. One ends at the zone centre in the valence band, the other at $\mathbf k_f$. The product of the Bloch functions is a lattice-periodic function times a plane wave. Keep one Fourier component of the periodic part, with reciprocal-lattice vector $\mathbf G$. The phase left over is $e^{-i\mathbf Q\cdot\mathbf r}$ with
\begin{equation}
\mathbf Q=\mathbf k_f-\mathbf k_1-\mathbf k_2-\mathbf G .
\label{deficit}
\end{equation}
For opposite valleys this is $\mathbf k_f-\mathbf G$. It vanishes if $\mathbf k_f$ is equivalent to the zone centre, and energy conservation permits that if the conduction band has the energy $E_0$ there. So I need a sixth premise: no final state at energy $E_0$ has $\mathbf Q=0$, and all of them share one magnitude $Q=|\mathbf Q|$.

\textbf{Student.} Then the plane waves alone forbid the transition, and the envelopes must supply $\mathbf Q$.

\textbf{Lecturer.} Yes. By premises 2 to 5 the matrix element is
\begin{equation}
M_f=\frac{U F_0}{\sqrt{\Omega}}\,S(Q),\qquad
S(Q)=\int \varphi(r)^2\,e^{-i\mathbf Q\cdot\mathbf r}\,d^3r .
\label{matrix}
\end{equation}
The square of $\varphi$ stands there because the point interaction removes both electrons at the same place, and both have the same envelope.

\subsection*{The envelope and its energy}

\textbf{Student.} What ties the size of $\varphi$ to $E_i$? A radius and an energy could be two independent parameters.

\textbf{Lecturer.} Premise 2 ties them. The envelope obeys
\begin{equation}
-\frac{\hbar^2}{2m}\left(\varphi''+\frac{2}{r}\varphi'\right)-\frac{C}{r}\varphi=-E_i\varphi .
\label{schroedinger}
\end{equation}
Insert the normalized function
\begin{equation}
\varphi(r)=\frac{e^{-r/a}}{\sqrt{\pi a^3}} .
\label{orbital}
\end{equation}
Since $\varphi'=-\varphi/a$ and $\varphi''=\varphi/a^2$, the terms in $1/r$ cancel if $\hbar^2/(ma)=C$, and the constant terms give
\begin{equation}
E_i=\frac{\hbar^2}{2ma^2},\qquad a=\frac{\hbar^2}{mC}.
\label{energy}
\end{equation}
This function has no node, so it is the ground state. A stronger attraction makes $a$ smaller, and at fixed $m$ the energy follows $a^{-2}$.

\textbf{Student.} Had the mass changed at fixed $C$ instead, $E_i$ would equal $C/(2a)$ and follow $a^{-1}$.

\textbf{Lecturer.} Correct, because $\hbar^2/m=Ca$. That is why premise 2 fixes $m$ and lets $C$ vary.

\subsection*{The form factor}

\textbf{Lecturer.} Do the angular integral of \eqref{matrix} first. It turns $e^{-i\mathbf Q\cdot\mathbf r}$ into $4\pi\sin(Qr)/(Qr)$, so
\begin{equation}
S(Q)=\frac{4}{a^3Q}\int_0^\infty r\,e^{-2r/a}\sin(Qr)\,dr .
\label{radial}
\end{equation}
For $b>0$ we have
\begin{equation}
\int_0^\infty e^{-br}\sin(Qr)\,dr=\frac{Q}{b^2+Q^2}.
\label{laplace}
\end{equation}
Differentiating with respect to $b$ and changing the sign gives
\begin{equation}
\int_0^\infty r\,e^{-br}\sin(Qr)\,dr=\frac{2bQ}{(b^2+Q^2)^2}.
\label{laplacetwo}
\end{equation}
With $b=2/a$ this yields
\begin{equation}
S(Q)=\frac{16}{(4+Q^2a^2)^2}
\;\longrightarrow\;\frac{16}{a^4Q^4}\qquad(Qa\to\infty).
\label{form}
\end{equation}

\textbf{Student.} I would have argued differently. One electron supplies the whole deficit from the tail of its momentum distribution, and the other is simply present at the donor. Does that agree?

\textbf{Lecturer.} Let us test it. The transform of a single envelope follows from \eqref{laplacetwo} with $b=1/a$:
\begin{equation}
\tilde\varphi(k)=\int\varphi\,e^{-i\mathbf k\cdot\mathbf r}d^3r
=\frac{8\sqrt{\pi}\,a^{3/2}}{(1+k^2a^2)^2}
\;\longrightarrow\;\frac{8\sqrt\pi}{a^{5/2}k^4}.
\label{single}
\end{equation}
Hence $|\tilde\varphi(k)|^2\to 8^2\pi\,a^{-5}k^{-8}$, and the density of the partner at the donor is $\varphi(0)^2=1/(\pi a^3)$. Their product at $k=Q$ is $8^2a^{-8}Q^{-8}$. The square of \eqref{form} tends to $16^2a^{-8}Q^{-8}$. The power of $a$ agrees, and your estimate is low by a factor of 4.

\textbf{Student.} Two electrons could each supply the deficit. That gives me a factor of 2, not 4.

\textbf{Lecturer.} The two possibilities lead to the same final state, so their amplitudes add before squaring:
\begin{equation}
S(Q)\to 2\,\varphi(0)\,\tilde\varphi(Q).
\label{two}
\end{equation}
Doubling the amplitude quadruples the rate.

\textbf{Student.} But the electrons could also share the deficit, half each. Why does \eqref{two} omit that?

\textbf{Lecturer.} The tail comes from the cusp at $r=0$, and the cusp of a product obeys the product rule. Take a function $f(r)$ that is smooth for $r\ge0$ and decays, with its derivatives, exponentially. Set $g=rf$. Four integrations by parts give
\begin{equation}
\int_0^\infty g\sin(Qr)\,dr=\frac{g(0)}{Q}-\frac{g''(0)}{Q^3}+\frac{1}{Q^4}\int_0^\infty g''''\sin(Qr)\,dr .
\label{parts}
\end{equation}
Here $g(0)=0$ and $g''(0)=2f'(0)$. One more integration by parts shows that the last term is of order $Q^{-5}$. Multiplying by $4\pi/Q$, we find
\begin{equation}
\int f\,e^{-i\mathbf Q\cdot\mathbf r}d^3r=-\frac{8\pi f'(0)}{Q^4}+O(Q^{-6}).
\label{cusp}
\end{equation}
For $f=\varphi^2$ the slope is $2\varphi(0)\varphi'(0)=-2/(\pi a^4)$, which returns $16/(a^4Q^4)$. The two equal terms of the product rule are the two terms of \eqref{two}. A shared deficit enters at higher order in $1/(Qa)$.

\textbf{Student.} Premise 4 still bothers me. The interaction may depend on how much momentum each electron supplies.

\textbf{Lecturer.} Then write the amplitude as a convolution,
\begin{equation}
U S(Q)\;\longrightarrow\;\int\frac{d^3q}{(2\pi)^3}\,U(\mathbf q)\,\tilde\varphi(q)\,\tilde\varphi(|\mathbf Q-\mathbf q|),
\label{convolution}
\end{equation}
with $U(\mathbf q)$ bounded, continuous and independent of the donor. For $Qa\gg1$ one region lies within a few $1/a$ of $\mathbf q=0$ and another equally near $\mathbf q=\mathbf Q$. Because $\int\tilde\varphi\,d^3q/(2\pi)^3=\varphi(0)$, they contribute $[U(0)+U(\mathbf Q)]\varphi(0)\tilde\varphi(Q)$. In the region where both arguments are of order $Q$, the integrand is of order $a^{-5}Q^{-8}$ and the volume of order $Q^3$. The resulting $a^{-5}Q^{-5}$ is smaller than $a^{-4}Q^{-4}$ by $1/(Qa)$. So $2U$ is replaced by $U(0)+U(\mathbf Q)$, and if this sum does not vanish, the power of $a$ stays.

\subsection*{The rate}

\textbf{Lecturer.} Back to constant $U$. Fermi's golden rule, which holds at first order for a continuum of final states, gives
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}\sum_f|M_f|^2\,\delta(E_f-E_0)
=\frac{2\pi}{\hbar}|U|^2|F_0|^2 D\,S(Q)^2 ,
\label{golden}
\end{equation}
where the sum runs over the final states that the spin of the hole permits and
\begin{equation}
D=\frac1\Omega\sum_f\delta(E_f-E_0)
\label{dos}
\end{equation}
is their density per volume and energy. The volume $\Omega$ has dropped out. By \eqref{energy},
\begin{equation}
\frac{Q^2a^2}{4}=\frac{E_Q}{E_i},\qquad E_Q=\frac{\hbar^2Q^2}{8m},
\label{eq}
\end{equation}
and \eqref{form} becomes $S=[E_i/(E_i+E_Q)]^2$. Therefore
\begin{equation}
\frac1\tau=W_0\left(\frac{E_i}{E_i+E_Q}\right)^4,\qquad
W_0=\frac{2\pi}{\hbar}|U|^2|F_0|^2D .
\label{result}
\end{equation}
For $E_i\ll E_Q$, which is the same condition as $Qa\gg2$,
\begin{equation}
\tau\simeq\frac{1}{W_0}\left(\frac{E_Q}{E_i}\right)^4 .
\label{power}
\end{equation}
This is \eqref{claim}.

\textbf{Student.} The complex has three mobile particles. You count a factor $a^{-5}$ and a factor $a^{-3}$, which makes two. Why does the hole not bring a third factor?

\textbf{Lecturer.} Because premise 3 holds $F_0$ fixed. Change that premise: let the hole envelope shrink in proportion to $a$, with a radius still so large compared with $a$ that replacing it by $F_0$ is kept. Normalization then makes $|F_0|^2\propto a^{-3}$, and \eqref{golden} gives
\begin{equation}
\frac1\tau\propto a^{-8}\,a^{-3}=a^{-11},\qquad \tau\propto E_i^{-11/2}.
\label{hole}
\end{equation}
The exponent 4 thus belongs to donors that differ in their electron envelope and leave the hole density at the donor unchanged.

\textbf{Student.} And the single magnitude $Q$? An energy surface in a crystal need not give one value.

\textbf{Lecturer.} If $Q$ varies over the surface, keep $S(Q)^2$ inside the sum in \eqref{golden}. When $Qa\gg1$ for every final state, each term carries $16^2a^{-8}Q^{-8}$. The factor $a^{-8}$ comes out, and an average of $Q^{-8}$ remains that does not depend on the donor. The power law survives, with another prefactor.

\textbf{Student.} How far does a finite $E_i/E_Q$ bend the line on a double logarithmic plot?

\textbf{Lecturer.} Differentiate \eqref{result}:
\begin{equation}
-\frac{d\ln\tau}{d\ln E_i}=\frac{4E_Q}{E_i+E_Q}.
\label{slope}
\end{equation}
The slope starts at 4 for small $E_i$ and falls as $E_i$ grows. Going to a deeper donor therefore shortens the lifetime by less than \eqref{power} says.

\subsection*{Nitrogen donors on inequivalent sites of a 6H-SiC model}

\textbf{Student.} Let us use it on one impurity that has several ionization energies in one crystal.

\textbf{Lecturer.} The label 6H denotes the stacking sequence ABCACB of Si--C bilayers. Call a bilayer hexagonal, $h$, if its two neighbours carry the same letter, and quasi-cubic, $k$, if they carry different ones. Repeating the sequence, we read off $h\,k\,k\,h\,k\,k$. A bilayer has silicon on one side and carbon on the other, so the two directions along the axis differ. The $k$ bilayer that follows an $h$ is thus distinct from the one that precedes an $h$. One sublattice offers three kinds of site: $h$, $k_1$ and $k_2$.

\textbf{Student.} So the same nitrogen atom gives three donors with three values of $C$.

\textbf{Lecturer.} That is how the model treats it. All its parameters are assumed, so the results belong to the model. The assumed ionization energies are 80 meV for $h$, 140 meV for $k_1$ and 150 meV for $k_2$. The assumed isotropic mass is 0.4 free-electron masses, and the assumed deficit is $Q=10$ nm$^{-1}$. The prefactor $W_0$ is fixed by an assumed Auger lifetime of 100 ns at the $h$ site.

\textbf{Student.} First I check the condition $E_i\ll E_Q$. Equation \eqref{eq} gives $E_Q=2.38$ eV, and the largest ratio $E_i/E_Q$, at $k_2$, is 0.0630.

\textbf{Lecturer.} Now take the radii from \eqref{energy} and the lifetimes relative to the $h$ site, once from the power law \eqref{power} and once from the full expression \eqref{result}:
\begin{equation}
\frac{\tau}{\tau_h}=\left(\frac{E_h}{E_i}\right)^4
\quad\text{or}\quad
\frac{\tau}{\tau_h}=\left(\frac{E_h}{E_i}\,\frac{E_i+E_Q}{E_h+E_Q}\right)^4 ,
\label{ratios}
\end{equation}
where $E_h$ and $\tau_h$ are the ionization energy and lifetime at the $h$ site.

\begin{center}
\begin{tabular}{lccccc}
site & $E_i$ (meV) & $a$ (nm) & $Qa$ & $\tau$, power law (ns) & $\tau$, full (ns)\\
\hline
$h$ & 80 & 1.09 & 10.9 & 100 & 100\\
$k_1$ & 140 & 0.825 & 8.25 & 10.7 & 11.7\\
$k_2$ & 150 & 0.797 & 7.97 & 8.09 & 9.05
\end{tabular}
\end{center}

\textbf{Student.} The full lifetimes at $k_1$ and $k_2$ exceed those of the power law, as \eqref{slope} requires.

\textbf{Lecturer.} At $k_2$ the local slope from \eqref{slope} is 3.76. From $h$ to $k_2$ the ionization energy rises by a factor of 1.88, and the full expression shortens the model's Auger lifetime by a factor of 11.0.